# Spin susceptibility of a two-level model of FeSi

## Question

The semiconductor FeSi is modelled as follows. Each formula unit supplies one lower orbital at energy $-\Delta/2$ and one upper orbital at $+\Delta/2$, so that $\Delta>0$ is the full gap. Each orbital holds at most one electron of each spin. There are two electrons per formula unit, which is half filling. The levels have no width and the electrons do not interact. The crystal is macroscopic, and all its electrons share one chemical potential $\mu$.

A magnetic field $B$ acts on the spins alone, with $g=2$. An electron whose spin moment lies along the field ($s=+1$) or against it ($s=-1$) has its energy shifted by $-s\mu_B B$. The moment per formula unit is $M=\mu_B(N_\uparrow-N_\downarrow)$, and $\chi=\partial M/\partial B$ at $B=0$.

**(a)** Find $\mu$ at every temperature, with and without the field.

**(b)** Derive $\chi(T)$. Find its low- and high-temperature limits and interpret them.

**(c)** Show that $\chi(T)$ has a single maximum, and find the ratio of thermal energy to gap at which it lies.

**(d)** Repeat the calculation for one isolated formula unit that holds exactly two electrons. Why does the answer differ from (c)?

**(e)** For FeSi take a rough gap of 0.06 eV and a rough susceptibility maximum near 500 K. What peak temperature does the model predict from the gap? What gap would it need to peak at 500 K, and how large would the molar susceptibility then be?

**(f)** Replace each level by a band of uniform density and width $W$, keeping $\Delta$ as the gap between the band edges. Find $\chi$, and decide which way the peak moves when $\Delta$ is held fixed.

**(g)** Add a mean-field exchange energy $-Im^2/4$ per formula unit, where $m=N_\uparrow-N_\downarrow$ and $I>0$ is constant. Does the peak move? Is the neglect of exchange justified for a trial value $I=0.45$ eV, about half the value for iron in this convention?

## Model answers

### (a) Chemical potential

The mean occupation of a state of energy $E$ is

$$f(E)=\frac{1}{e^{(E-\mu)/kT}+1}.$$

In the field the four one-electron energies of a formula unit are

$$-\tfrac{\Delta}{2}-\mu_BB,\quad -\tfrac{\Delta}{2}+\mu_BB,\quad \tfrac{\Delta}{2}-\mu_BB,\quad \tfrac{\Delta}{2}+\mu_BB .$$

They form two pairs of the type $(E,-E)$: the first with the fourth, and the second with the third. For $\mu=0$ each pair holds

$$f(E)+f(-E)=\frac{1}{e^{E/kT}+1}+\frac{e^{E/kT}}{1+e^{E/kT}}=1$$

electron, so the total is two, as required. Every occupation increases strictly with $\mu$, so no other value of $\mu$ gives two electrons. Hence $\mu=0$, at midgap, for every $T>0$ and every $B$.

This rests on the equal degeneracy of the two levels. If the upper level had two orbitals and the electron number stayed at two, the chemical potential would lie at $-0.137\Delta$ when $kT=0.324\Delta$. The susceptibility peak, found numerically, would then lie at $kT/\Delta=0.318$.

### (b) Susceptibility

With $\mu=0$, a level at energy $E$ contributes to the moment

$$\mu_B\left[f(E-\mu_BB)-f(E+\mu_BB)\right]\simeq 2\mu_B^2B\left(-\frac{\partial f}{\partial E}\right)$$

to first order in $B$. Summing over the two levels and dividing by $B$ gives

$$\chi=2\mu_B^2\sum_{E=\pm\Delta/2}\left(-\frac{\partial f}{\partial E}\right).$$

For the derivative, set $y=E/kT$ and divide numerator and denominator by $e^{y}$:

$$-\frac{\partial f}{\partial E}=\frac{1}{kT}\frac{e^{y}}{(e^{y}+1)^2}
=\frac{1}{kT}\frac{1}{(e^{y/2}+e^{-y/2})^2}
=\frac{1}{4kT}\,\mathrm{sech}^2\frac{E}{2kT}.$$

This is even in $E$, so the two levels contribute equally. The prefactor is $2\times2\times\frac14=1$, and

$$\boxed{\chi(T)=\frac{\mu_B^2}{kT}\,\mathrm{sech}^2\frac{\Delta}{4kT}}$$

per formula unit.

**Low temperature.** For $x\gg1$, $\mathrm{sech}^2x\simeq4e^{-2x}$. With $x=\Delta/4kT$,

$$\chi\simeq\frac{4\mu_B^2}{kT}\,e^{-\Delta/2kT}.$$

The activation energy is half the gap. Lifting one electron costs $\Delta$, but it produces two independent magnetic objects, an electron above the gap and a hole below it. Each has a density proportional to $e^{-\Delta/2kT}$.

**High temperature.** For $kT\gg\Delta$, $\mathrm{sech}^2x\to1$ and $\chi\to\mu_B^2/kT$. This is a Curie law with half the strength of two free spins, which would give $2\mu_B^2/kT$. Each of the four spin states is then occupied with probability one half, independently of the others. A given orbital is therefore singly occupied half the time, and it carries no moment when empty or doubly occupied.

The susceptibility thus vanishes at both ends. At low temperature there are too few unpaired spins, and at high temperature thermal disorder weakens their alignment.

### (c) The maximum

Take the logarithm, with $x=\Delta/4kT$:

$$\ln\chi=\text{constant}-\ln T-2\ln\cosh x .$$

Since $x\propto1/T$, $dx/d\ln T=-x$. Also $d\ln\cosh x/dx=\tanh x$. Therefore

$$\frac{d\ln\chi}{d\ln T}=-1+2x\tanh x .$$

The function $x\tanh x$ is zero at $x=0$ and grows without bound. Its derivative, $\tanh x+x\,\mathrm{sech}^2x$, is positive for $x>0$. So the slope vanishes at one value $x_*$ alone. As $T$ rises, $x$ falls and the slope passes from positive to negative, which makes the stationary point a maximum. The condition is

$$2x_*\tanh x_*=1,\qquad x_*=0.7717,$$

where the root is found numerically. Hence

$$\boxed{\frac{kT_{\max}}{\Delta}=\frac{1}{4x_*}=0.324}$$

The height follows from $\tanh x_*=1/(2x_*)$:

$$\mathrm{sech}^2x_*=1-\frac{1}{4x_*^2}=0.580,\qquad
\frac{\chi_{\max}\Delta}{\mu_B^2}=4x_*\,\mathrm{sech}^2x_*=1.791 .$$

As an independent test, the moment in a small finite field was computed from the occupations, with $\mu$ solved from the filling condition. Maximising the resulting susceptibility also gave $kT/\Delta=0.32396$.

### (d) One isolated formula unit

With exactly two electrons there are six states:

- both electrons in the lower orbital: energy $-\Delta$, $m=0$;
- one electron in each orbital: four states of energy $0$, with $m=2,0,0,-2$;
- both electrons in the upper orbital: energy $+\Delta$, $m=0$.

The partition function is

$$Z=e^{\Delta/kT}+4+e^{-\Delta/kT}=4+2\cosh\frac{\Delta}{kT}.$$

In the field a state has the weight $e^{-(E-m\mu_BB)/kT}$. Differentiating $M=\mu_B\langle m\rangle$ with respect to $B$ at $B=0$, where $\langle m\rangle=0$, gives

$$\chi_1=\frac{\mu_B^2}{kT}\langle m^2\rangle=\frac{\mu_B^2}{kT}\,\frac{4+4}{Z}
=\frac{4\mu_B^2}{kT\,[2+\cosh(\Delta/kT)]}.$$

With $y=\Delta/kT$ this is proportional to $y/(2+\cosh y)$. Its derivative vanishes when

$$2+\cosh y=y\sinh y .$$

The function $y\sinh y-\cosh y-2$ starts at $-3$ and has the positive derivative $y\cosh y$, so there is one root. It gives $kT/\Delta=0.566$.

The low-temperature limit shows the reason for the difference. Here $\chi_1\simeq(8\mu_B^2/kT)\,e^{-\Delta/kT}$, with the full gap as activation energy. The excited electron and its hole are confined to the same formula unit, so they can appear only as a pair. In the crystal they can be in different formula units, and this is what gives the exponent $\Delta/2kT$ of part (b).

The change from one case to the other can be followed by letting $2N$ electrons share the orbitals of $N$ formula units, with their total number fixed. Counting all the states gives peaks at $kT/\Delta=0.3416$ for $N=10$, $0.3256$ for $N=100$ and $0.3248$ for $N=200$. From 100 to 200 units the distance from the macroscopic value $0.32396$ falls by a factor of 2.006, as expected for an error proportional to $1/N$. The ratio in (c) therefore belongs to electrons shared by a large crystal.

### (e) Numbers for FeSi

At 500 K the thermal energy is $kT=0.04309$ eV. For the rough gap of 0.06 eV the model puts the peak at

$$kT_{\max}=0.324\times0.060\ \text{eV}=0.01944\ \text{eV},$$

$$T_{\max}=500\ \text{K}\times\frac{0.01944}{0.04309}\simeq226\ \text{K}.$$

This is less than half the rough peak temperature. To peak at 500 K, the model needs the gap

$$\Delta=\frac{0.04309\ \text{eV}}{0.324}=0.133\ \text{eV},$$

about twice the rough gap. Sharp levels do not reconcile the two inputs.

The molar susceptibility in SI units is $\mu_0N_A\chi$. At 500 K, $\mu_0N_A\mu_B^2/kT=9.43\times10^{-9}$ m³/mol, so with the fitted gap the peak value is

$$9.43\times10^{-9}\times0.580=5.47\times10^{-9}\ \text{m}^3/\text{mol},$$

or $4.35\times10^{-4}$ emu/mol. With the same gap the model gives $8.4\times10^{-11}$ m³/mol at 100 K, $4.1\times10^{-9}$ at 300 K and $4.7\times10^{-9}$ at 800 K. The rise is steep and the fall is slow, because the rise is exponential while the fall tends to a Curie law. A field of 1 T gives $\mu_BB/kT=1.3\times10^{-3}$ at 500 K, so the linear response used in (b) is adequate there.

### (f) Bands of finite width

Each band has the density $1/W$ per spin. The lower band runs from $-\Delta/2-W$ to $-\Delta/2$ and the upper from $\Delta/2$ to $\Delta/2+W$. The spectrum is still symmetric about zero, so $\mu=0$. Replacing the sum in (b) by an integral, with equal contributions from the two bands, gives

$$\chi=2\mu_B^2\times\frac{2}{W}\int_{\Delta/2}^{\Delta/2+W}\left(-\frac{\partial f}{\partial E}\right)dE
=\frac{4\mu_B^2}{W}\left[f\!\left(\tfrac{\Delta}{2}\right)-f\!\left(\tfrac{\Delta}{2}+W\right)\right].$$

For $W\to0$ the bracket divided by $W$ becomes $-\partial f/\partial E$ at $\Delta/2$, and the result of (b) returns.

The direction of the shift follows by pairing states at $\pm(\Delta/2+\epsilon)$. The band susceptibility is the average, over $0\le\epsilon\le W$, of sharp-level susceptibilities with gaps $\Delta+2\epsilon$. Each of these rises with temperature until $kT=0.324(\Delta+2\epsilon)$. At $kT=0.324\Delta$ all those with $\epsilon>0$ are still rising, so the average is rising too. Width therefore moves the peak to higher temperature at fixed $\Delta$.

The shift is large. With $\Delta=0.06$ eV held fixed, the peak moves from 226 K for sharp levels to 389 K for $W=0.05$ eV, 530 K for $W=0.10$ eV and 1449 K for $W=0.50$ eV. If the peak is held at 500 K instead, the required gap is 0.088 eV for $W=0.05$ eV and 0.053 eV for $W=0.10$ eV. A width near 0.1 eV thus brings the two rough inputs together. Since $W$ is an adjustable parameter here, this agreement does not establish the width of the real bands.

### (g) Exchange

Differentiating $-I(N_\uparrow-N_\downarrow)^2/4$ with respect to $N_\uparrow$ or $N_\downarrow$ gives a one-electron energy shift $-sIm/2$. It has the same form as the Zeeman shift, so $\mu_BB$ is replaced by $\mu_BB+Im/2$. Let $\chi_0$ be the susceptibility without exchange. To first order,

$$m=\frac{\chi_0}{\mu_B^2}\left(\mu_BB+\frac{Im}{2}\right).$$

Collecting the terms in $m$,

$$m\left(1-\frac{I\chi_0}{2\mu_B^2}\right)=\frac{\chi_0B}{\mu_B},
\qquad
\chi=\frac{\mu_Bm}{B}=\frac{\chi_0}{1-I\chi_0/(2\mu_B^2)} .$$

While the denominator is positive,

$$\frac{d\chi}{d\chi_0}=\frac{1}{[1-I\chi_0/(2\mu_B^2)]^2}>0 .$$

So, in the non-magnetic state, $\chi$ and $\chi_0$ peak at the same temperature, provided that $I$ is constant and the denominator stays positive at all temperatures. For $I=0.3\Delta$ the peak height grows by the factor $1/(1-0.15\times1.791)=1.367$. A self-consistent calculation of the moment gave the same factor and left the peak at $kT/\Delta=0.32396$.

The denominator first reaches zero at the maximum of $\chi_0$, when

$$I_c=\frac{2\mu_B^2}{\chi_{0,\max}}=\frac{2\Delta}{1.791}.$$

For the fitted gap of 0.133 eV, $I_c=0.149$ eV. Above $I_c$ there is a range of temperature around this maximum in which a small moment creates an exchange field that produces a larger one, so the non-magnetic state is unstable there. As $T\to0$, $\chi_0\to0$, and that state is again stable against small moments. It need not be the state of lowest energy, however. At $T=0$ one spin-up electron in each sharp level gives $m=2$ and the energy $-I$ per formula unit, while two electrons in the lower level give $-\Delta$. For $I>\Delta$ the magnetic state is therefore the lower one at $T=0$, even though small moments do not grow. The same happens on warming. Comparing mean-field free energies, the threshold rises to $1.03\Delta$ at $kT=0.2\Delta$ and to $1.10\Delta$ at $kT=0.324\Delta$, where the moment jumps to $m\approx1$. This is slightly below $I_c=1.117\Delta$, so $I_c$ marks only the loss of stability against small moments. With $I=0.45$ eV the product $I\chi_0/(2\mu_B^2)$ is 3.0 for sharp levels at 500 K. It is still 2.7 for 0.10 eV bands with the gap refitted to 0.053 eV. In this convention the spin splitting is $Im$, and the local-spin-density value for the 3d shell of an iron atom is about 0.8 eV, which raises these products to about 5.4 and 4.8. Values near 0.45 eV for iron belong to the convention in which $I$ multiplies the density of states of both spins together. The neglect of exchange is therefore not justified by its size: within mean-field theory these narrow levels would be magnetic at 500 K. This holds for narrow levels only. With $\Delta=0.06$ eV and $I=0.45$ eV the product at 500 K falls to 0.60 for $W=0.5$ eV and to 0.30 for $W=1.0$ eV, so the result does not decide whether real FeSi is magnetic.

### The model beside the real material

The gap and peak temperature used here are rough values for FeSi, and the widths are trial values. The iron 3d states of the real compound spread over much more than 0.1 eV. Sharp levels are thus a poor description of these states. Among the peak shifts evaluated here, the largest are those for widths of 0.10 and 0.50 eV. The real gap also weakens on heating. As an illustration, the law $\Delta(T)=\Delta_0-2kT$ with sharp levels lowers the peak to $kT/\Delta_0=0.243$, or 169 K for $\Delta_0=0.06$ eV. This is opposite to the effect of width. The ratio 0.324 is a property of the sharp-level model and should not be used to infer the gap of FeSi from its susceptibility peak. The computed values are collected in the numerical output below.

## Values computed for the example and the checks

```
Root x of 2x tanh x = 1: 0.77170 (dimensionless)
Peak kT/gap, analytic: 0.32396 (dimensionless)
Peak kT/gap, finite field: 0.32396 (dimensionless)
Peak chi*gap/muB^2: 1.7910 (dimensionless)
Low-T activation energy/gap: 0.5000 (dimensionless)
High-T chi*kT/muB^2: 1.0000 (dimensionless)
Fixed-number peak kT/gap, 1 cells: 0.56644
Fixed-number peak kT/gap, 10 cells: 0.34158
Fixed-number peak kT/gap, 100 cells: 0.32562
Fixed-number peak kT/gap, 200 cells: 0.32479
Error ratio, 100 to 200 cells: 2.006 (dimensionless)
Input rough FeSi gap: 0.060 eV
Input rough FeSi peak temperature: 500 K
Peak temperature from rough gap: 225.6 K
Thermal energy at rough peak: 0.04309 eV
Sharp-level gap fitted to peak: 0.1330 eV
Molar chi at 100 K, fitted gap: 8.387e-11 m^3/mol
Molar chi at 300 K, fitted gap: 4.143e-09 m^3/mol
Molar chi at 500 K, fitted gap: 5.470e-09 m^3/mol
Molar chi at 800 K, fitted gap: 4.710e-09 m^3/mol
Peak molar chi converted: 4.353e-04 emu/mol
Peak T, rough gap, band width 0.05 eV: 389.4 K
Peak T, rough gap, band width 0.10 eV: 530.1 K
Peak T, rough gap, band width 0.50 eV: 1449.2 K
Gap for rough peak T, width 0.05 eV: 0.0880 eV
Gap for rough peak T, width 0.10 eV: 0.0531 eV
Chemical potential/gap, upper degeneracy 2: -0.1367
Peak kT/gap, upper degeneracy 2: 0.31815
Gap-closing coefficient: 2.0 k
Peak kT/zero-T gap with closing: 0.24271
Peak T from rough gap with closing: 169.0 K
Test exchange/gap: 0.30 (dimensionless)
Exchange enhancement at peak: 1.3673
Peak kT/gap with test exchange: 0.32396
Critical exchange, fitted gap: 0.1485 eV
Input rough iron-like exchange: 0.45 eV
Exchange product I*chi0/(2muB^2), sharp: 3.030
Same product, 0.10 eV bands with refitted gap: 2.702
muB*B/kT at 1 T and 500 K: 1.343e-03
```
